# Point-ion model of an oxygen vacancy: scaling with lattice spacing and the Ivey exponent

An oxygen vacancy that holds one electron can be modelled as a single particle in the field of a rigid ionic lattice. For a given lattice structure, the crystal enters the model through the spacing between neighbouring ions and the ionic charge. This tutorial derives how the excitation energy depends on that spacing, and expresses the local power law through the kinetic energies of the two states.

## 1. Premises and conventions

- The crystal has the rock-salt structure with cubic lattice constant $a$. The distance between nearest neighbours is $d=a/2$.
- Cations and anions are point charges $+Ze$ and $-Ze$, with $e>0$. For the oxides MgO, CaO and SrO the model takes the assumed value $Z=$ 2.
- One anion is missing at the origin. All other ions stay on their lattice sites in both electronic states.
- One electron, with the free-electron mass $m$, moves non-relativistically in the Coulomb potential of the ions. The Hamiltonian has no terms for ion cores, polarisation or spin.

Removing a charge $-2e$ and adding one electron leaves the defect with net charge $+e$ relative to the perfect lattice.

Let $E_s$ and $E_p$ be the lowest energies of the s-type and p-type states. The excitation energy at fixed ions is $\Delta E=E_p-E_s$, taken as positive. The symbol $\Delta$ means "p value minus s value" throughout. The local Ivey exponent is defined by

$$n=-\frac{d\ln\Delta E}{d\ln d}.$$

If $n$ is constant over a range of spacings, integration gives $\Delta E\propto d^{-n}$ in that range.

## 2. The potential and its spherical average

Measure positions in units of $d$: $\mathbf r=d\,\mathbf x$. The remaining ions sit at integer vectors $\boldsymbol\rho_i\neq 0$. Let $\sigma_i=+1$ for a cation and $-1$ for an anion. A site is a cation site if the sum of its three integers is odd. The potential energy of the electron is

$$V(\mathbf r)=-\frac{Ze^2}{4\pi\varepsilon_0 d}\,\varphi(\mathbf x),\qquad \varphi(\mathbf x)=\sum_i\frac{\sigma_i}{|\mathbf x-\boldsymbol\rho_i|}.$$

This sum is conditionally convergent, so its order must be stated. Ions are added in growing cubes centred on the vacancy. Ions on a face, edge or corner of the outer cube count with weight 1/2, 1/4 or 1/8. At the origin the sum then converges to the Madelung constant referred to $d$:

$$\varphi(0)=\sum_i\frac{\sigma_i}{\rho_i}=\alpha_M .$$

Its value follows from Benson's formula,

$$\alpha_M=12\pi\sum_{p,q=1}^{\infty}\operatorname{sech}^2\!\left(\frac{\pi}{2}\sqrt{(2p-1)^2+(2q-1)^2}\right),$$

which gives $\alpha_M=$ 1.7476.

Now average one term over the directions of $\mathbf x$. With $\tau$ the cosine of the angle between $\mathbf x$ and $\boldsymbol\rho$,

$$\frac12\int_{-1}^{1}\frac{d\tau}{\sqrt{x^2+\rho^2-2x\rho\tau}}=\frac{(x+\rho)-|x-\rho|}{2x\rho}=\frac{1}{\max(x,\rho)} .$$

An ion outside the averaging sphere therefore contributes $1/\rho$, the same as at the origin. An ion inside contributes $1/x$. Subtracting the value at the origin leaves a finite sum over the enclosed ions:

$$\varphi_0(x)=\alpha_M-g(x),\qquad g(x)=\sum_{\rho_i<x}\sigma_i\left(\frac1{\rho_i}-\frac1x\right).$$

No ion lies within $x<1$, so $g=0$ there. The spherical average of the potential energy is thus constant inside the first shell:

$$V_0(r)=-\frac{Z\alpha_M e^2}{4\pi\varepsilon_0 d}\qquad (r<d).$$

The factor $Z$ belongs to the result because every ion carries $Z$ elementary charges.

For $x\le 3$, the function $g$ needs these shells:

| $\rho^2$ | 1 | 2 | 3 | 4 | 5 | 6 | 8 |
|---|---|---|---|---|---|---|---|
| number of ions | 6 | 12 | 8 | 6 | 24 | 24 | 12 |
| $\sigma$ | + | − | + | − | + | − | − |

There is no shell at $\rho^2=7$, since 7 is not a sum of three integer squares. The shell at $\rho=3$ contributes nothing at $x=3$, because its bracket vanishes there.

## 3. The first anisotropic term has $l=4$

The cubes used in the summation have the full cubic symmetry about the vacancy. On a sphere of any radius, each angular component of $\varphi$ must share this symmetry. A component of degree $l$ can be written as a homogeneous harmonic polynomial of degree $l$ in $x_1,x_2,x_3$. The low degrees can be examined in turn.

- **$l=1$ and $l=3$:** these polynomials change sign under inversion, so they vanish.
- **$l=2$:** reflections remove the mixed products $x_1x_2$, $x_2x_3$ and $x_3x_1$. Exchange of axes then leaves a multiple of $x_1^2+x_2^2+x_3^2$. Its Laplacian is non-zero, so the coefficient must vanish.
- **$l=4$:** the symmetry allows a combination of $x_1^4+x_2^4+x_3^4$ and $x^4$, with $x^2=x_1^2+x_2^2+x_3^2$. The Laplacians of these two terms are $12x^2$ and $20x^2$. The harmonic combination is therefore $x_1^4+x_2^4+x_3^4-\tfrac35x^4$.

Inside the first shell the potential obeys Laplace's equation, so each component grows as $x^l$. Hence

$$\varphi(\mathbf x)=\alpha_M+\frac52\,c_4\left(x_1^4+x_2^4+x_3^4-\frac35x^4\right)+O(x^6)\qquad(x<1).$$

The prefactor 5/2 makes $c_4$ the coefficient of $x^4$ along a cube axis. The multipole expansion of $1/|\mathbf x-\boldsymbol\rho|$ gives this coefficient as the sum of $\sigma_iP_4(\cos\theta_i)/\rho_i^5$, where $\theta_i$ is measured from that axis. Averaging over the three equivalent axes turns it into

$$c_4=\sum_i\frac{\sigma_i}{\rho_i^5}\,\frac78\left(\frac53\,\frac{\rho_{i1}^4+\rho_{i2}^4+\rho_{i3}^4}{\rho_i^4}-1\right).$$

The six nearest ions contribute 7/2. Summation over all ions with integer coordinates from −6 to 6 gives $c_4=$ 3.58. The $l=4$ term is thus present, and it is the first anisotropic one.

## 4. Scaling the Hamiltonian

Write the normalised wavefunction as $\psi(\mathbf r)=d^{-3/2}\chi(\mathbf r/d)$. By the chain rule, each derivative with respect to $\mathbf r$ brings a factor $1/d$. The kinetic energy has two derivatives and the potential has the prefactor $1/d$, so

$$H=\frac{t}{d^2}+\frac{v}{d},\qquad t=-\frac{\hbar^2}{2m}\nabla_x^2,\qquad v=-\frac{Ze^2}{4\pi\varepsilon_0}\,\varphi(\mathbf x).$$

The operators $t$ and $v$ do not contain $d$. Multiply $H$ by $2md^2/\hbar^2$ and insert the Bohr radius $a_0=4\pi\varepsilon_0\hbar^2/(me^2)$. The result is the dimensionless operator

$$-\nabla_x^2-\lambda\,\varphi(\mathbf x),\qquad \lambda=\frac{2Zd}{a_0}.$$

Its eigenvalues $w$ depend on the crystal through $\lambda$ alone, because $\varphi$ is fixed by the structure. Therefore

$$\Delta E=\frac{\hbar^2}{2md^2}\,\Delta w(\lambda).$$

For crystals with the same structure and the same $Z$, $\Delta E$ is one function of $d$. Crystals with different $Z$ can be joined to the same curve. Writing $d=(Zd)/Z$ gives

$$\frac{\Delta E}{Z^2}=\frac{\hbar^2}{2m(Zd)^2}\,\Delta w\!\left(\frac{2Zd}{a_0}\right),$$

so $\Delta E/Z^2$ is one function of the product $Zd$.

The curve need not be a single power of $d$. Its slope on logarithmic axes is found next.

## 5. The exponent from the kinetic energies

Take one state with normalised scaled function $\chi$. Its energy is

$$E=\frac{\langle\chi|t|\chi\rangle}{d^2}+\frac{\langle\chi|v|\chi\rangle}{d}=T+U,$$

where $T$ and $U$ are the mean kinetic and potential energies.

When $d$ changes, $\chi$ changes too. This change contributes $E\,\partial\langle\chi|\chi\rangle/\partial d$ to the derivative of the energy, since $\chi$ is an eigenfunction. The norm is fixed at 1, so the contribution vanishes. This is the Hellmann–Feynman theorem. What remains is the explicit dependence on $d$:

$$\frac{dE}{dd}=-\frac{2\langle t\rangle}{d^3}-\frac{\langle v\rangle}{d^2}=-\frac{2T+U}{d}.$$

Since $U=E-T$, it follows that

$$-d\,\frac{dE}{dd}=E+T .$$

Apply this to the p state and the s state, subtract, and divide by $\Delta E$:

$$\boxed{\,n=1+\frac{\Delta T}{\Delta E}\,}$$

For the threefold degenerate p level, one component is followed as $d$ changes.

With $\Delta E=\Delta T+\Delta U$, an equivalent form is $n=2-\Delta U/\Delta E$. The exponent is thus below 2 when the p state has the higher mean potential energy.

Two solvable potentials check the formula.

**Hard box with a flat floor.** Let the radius of the box be proportional to $d$. Both states have the same potential energy, so $\Delta U=0$ and $n=2$. This agrees with box energies proportional to $1/d^2$.

**Pure Coulomb centre.** Replace $\varphi$ by $1/x$. The dimensionless levels are $w=-\lambda^2/(4N^2)$ with principal quantum number $N$. Since $\lambda^2$ is proportional to $d^2$, the energies do not depend on $d$, and $n=0$ between levels of different $N$. The virial theorem gives $T=-E$, hence $\Delta T=-\Delta E$, and the formula again yields $n=0$.

## 6. The radial problem

To obtain numbers, restrict the scaled functions to the form

$$\chi(\mathbf x)=\frac{u(x)}{x}\,Y_{lm},\qquad l=0\ \text{or}\ 1,\qquad u(0)=u(3)=0 .$$

The outer boundary at $r=3d$ is an assumed part of the model. It scales with $d$, so the set of allowed $\chi$ is the same for every crystal. The energy is made stationary within this fixed set, and the argument of Section 5 applies without change.

The angular factor in the mean potential is $|Y_{lm}|^2$, which contains harmonics up to degree $2l\le2$. Section 3 showed that the potential has no components of degree 1, 2 or 3. The spherical average $\varphi_0=\alpha_M-g$ therefore gives the full mean potential for these functions.

Define $\epsilon=w+\lambda\alpha_M$, which measures the energy from the flat floor. The stationary condition is

$$-u''+\left[\frac{l(l+1)}{x^2}+\lambda\,g(x)\right]u=\epsilon\,u .$$

Both states have the same shift $\lambda\alpha_M$, so $\Delta\epsilon=\Delta w$. The Madelung constant sets the depth of the floor but cancels from $\Delta E$. The rise $g(x)$ beyond the first shell remains.

For the numerical solution, place points at $x_j=jh$ with $h=1/30$ and replace $-u''$ by

$$\frac{2u_j-u_{j-1}-u_{j+1}}{h^2}.$$

Let $K_l$ be the matrix of this difference plus $l(l+1)/x_j^2$ on the diagonal. Let $G$ be the diagonal matrix of $g(x_j)$. The lowest eigenvalue of $K_l+\lambda G$ is $\epsilon_l$. With its eigenvector $\mathbf u_l$, the mean kinetic energy is

$$T_l=\frac{\hbar^2}{2md^2}\,\frac{\mathbf u_l^{T}K_l\mathbf u_l}{\mathbf u_l^{T}\mathbf u_l}.$$

Neither $K_l$ nor $G$ contains $d$. The relation $n=1+\Delta T/\Delta E$ thus holds for the matrix problem as well.

## 7. Illustration: SrO and two model oxides

The compiled lattice constant of rock-salt SrO is 5.16 Å at 300 K (Santana 2016), so $d=$ 2.58 Å. Two model crystals, A and B, have the same structure and $Z=2$, with assumed spacings of 2.1 Å and 2.4 Å. They supply further points on the curve that the model also assigns to MgO and CaO.

For SrO the coupling is $\lambda=2Zd/a_0=$ 19.5. The flat floor lies at −19.5 eV. The energy unit $\hbar^2/(2md^2)$ is 0.572 eV, and the two lowest eigenvalues are $\epsilon_0=$ 5.76 and $\epsilon_1=$ 11.6. Their difference times the energy unit gives $\Delta E=$ 3.34 eV. The eigenvectors give $\Delta T=$ 2.61 eV, and hence

$$n=1+\frac{\Delta T}{\Delta E}$$

with the value 1.78. The same steps for all three crystals give:

| Crystal | $d$ (Å) | $\lambda$ | $\Delta E$ (eV) | $\Delta T$ (eV) | $n$ |
|---|---|---|---|---|---|
| Model A | 2.1 | 15.9 | 4.81 | 3.59 | 1.75 |
| Model B | 2.4 | 18.1 | 3.80 | 2.93 | 1.77 |
| SrO in the model | 2.58 | 19.5 | 3.34 | 2.61 | 1.78 |

All three exponents lie between 1 and 2. The p state therefore has both the higher mean kinetic energy and the higher mean potential energy.

Two changes test the numerical setup for SrO. Doubling the step to $h=1/15$ changes $\Delta E$ by less than one percent. At that larger step, moving the boundary from $x=3$ to $x=12/5$ also changes $\Delta E$ by less than one percent.

The exponent can also be read from the energies at two spacings. Integrating the definition of $n$ from A to SrO gives

$$\bar n=\frac{\ln(\Delta E_A/\Delta E_{SrO})}{\ln(d_{SrO}/d_A)},$$

which is the mean of $n$ over $\ln d$ in that interval. Its value is 1.77, within one percent of the average of the two end values in the table.

The local exponent converts a small isotropic strain $s=\delta d/d$ into a shift of the excitation energy. To first order, $\delta(\Delta E)=-n\,\Delta E\,s$. For SrO in this model, an assumed expansion of 1 % lowers $\Delta E$ by 59.6 meV.